**Two-dimensional thermionic emission across a line contact**

The program tests J = A T^(3/2) exp(−Φ/kT)[exp(qV/kT) − 1], with A = g q √(m k³)/[(2π)^(3/2) ħ²]. Here J is the current per contact width, g the spin and valley degeneracy, m the effective mass, Φ the barrier top above the metal Fermi level and V the forward voltage across the contact. Wavevector integrals taken from the definition of the current are asserted to agree with the closed forms for the prefactor, the bias law, Fermi statistics and a tilted anisotropic band. Further assertions cover the temperature power, the density and emission velocity, the barriers extracted with two powers of T, a quantum transmission solver and a formula for scattering inside the barrier. The fitted prefactor power is 1.49993 between 200 and 400 K. For rough parameters in the regime of monolayer MoS2, the ideal forward current at 300 K and 0.05 V is 35.5 nA/µm. Dividing by T² instead of T^(3/2) lowers the extracted barrier from 300.0 to 287.3 meV. Estimated reflection, tunnelling and scattering together halve the ideal current for the chosen barrier profile and metal model.

## Numerical verification

```python
"""Thermionic emission from a two-dimensional channel over a line contact.

Result under test (current per contact width, electrons leaving the channel):
    J = A T^(3/2) exp(-Phi/kT) [exp(qV/kT) - 1]
    A = g q sqrt(m k^3) / ((2 pi)^(3/2) hbar^2)
g: spin times valley degeneracy; m: effective mass; Phi: barrier top above
the metal Fermi level; V: forward voltage across the contact; T: temperature.
x is normal to the contact line, y runs along it. For an anisotropic band m
becomes the yy element of the mass tensor. With Fermi statistics the one-way
flux is A T^(3/2) F(eta), F the normalized Fermi integral of order 1/2.
Internal units: eV, nm, s; currents per width in A/m (equal to uA/um).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.special import expit

q = sc.e
kB = sc.k / q                                  # eV/K
hbar = sc.hbar / q                             # eV s
hb2 = sc.hbar**2 / (sc.m_e * q) * 1e18         # hbar^2/m0 in eV nm^2

# Example inputs: rough round values, monolayer MoS2 regime
g = 4
mass = 0.5
phi = 0.30
T0 = 300.0
V = 0.05
drop = 0.15            # barrier top minus flat channel band edge, eV
field = 0.02           # eV/nm, equal to 0.2 MV/cm
eps_r = 4.0
mobility = 100.0       # cm2/Vs
metal_depth = 5.0      # metal band bottom below barrier top, eV
spin_split = 0.003     # eV
alpha = 1.0            # nonparabolicity, 1/eV
length = 200.0         # channel length, nm
kt0 = kB * T0
iso = (1 / mass, 0.0, 1 / mass)                # inverse masses xx, xy, yy

nodes, weights = np.polynomial.legendre.leggauss(240)


def interval(a, b):
    return 0.5 * (b - a) * nodes + 0.5 * (a + b), 0.5 * (b - a) * weights


def flux(T, top, inv=iso, depth=0.0, mu=0.0):
    """One-way flux from the wavevector integral, in A/m.

    depth is the height of the barrier top above the emitting band edge.
    """
    wxx, wxy, wyy = inv
    kt = kB * T
    reach = 40 * kt + max(mu - top, 0.0)
    low = np.linalg.eigvalsh([[wxx, wxy], [wxy, wyy]])[0]
    ymax = np.sqrt(2 * reach / (hb2 * low))
    ky, wy = interval(-ymax, ymax)
    u, wu = interval(np.sqrt(2 * depth / (hb2 * wxx)),
                     np.sqrt(2 * (depth + reach) / (hb2 * wxx)))
    ky = ky[None, :]
    kx = u[:, None] - wxy * ky / wxx           # u = 0 is zero normal velocity
    energy = top - depth + hb2 / 2 * (
        wxx * kx**2 + 2 * wxy * kx * ky + wyy * ky**2)
    velocity = hb2 * (wxx * kx + wxy * ky) / hbar
    occupied = expit(-(energy - mu) / kt)
    total = wu @ (velocity * occupied) @ wy
    return g * q * total / (4 * np.pi**2) * 1e9


def richardson(m):
    """Closed-form A in A m^-1 K^-3/2."""
    return (g * q * np.sqrt(m * sc.m_e * sc.k**3)
            / ((2 * np.pi)**1.5 * sc.hbar**2))


def fermi_half(eta):
    end = np.sqrt(max(eta, 0.0) + 45)
    val = quad(lambda t: t * t * expit(eta - t * t), 0, end,
               epsabs=0, epsrel=1e-10, limit=200)[0]
    return 4 / np.sqrt(np.pi) * val


A = richardson(mass)

# Prefactor and bias law against the wavevector integral
J_sat = A * T0**1.5 * np.exp(-phi / kt0)
J_fwd = J_sat * np.expm1(V / kt0)
J_sat_def = flux(T0, phi)
J_fwd_def = flux(T0, phi, depth=drop, mu=V) - J_sat_def
assert abs(J_sat_def / J_sat - 1) < 1e-4
assert abs(J_fwd_def / J_fwd - 1) < 1e-4

# Temperature power of the prefactor
temps = np.linspace(200, 400, 9)
pref = np.array([flux(T, phi) * np.exp(phi / (kB * T)) for T in temps])
power = np.polyfit(np.log(temps), np.log(pref), 1)[0]
assert abs(power - 1.5) < 1e-3

# Fermi statistics, from nondegenerate to degenerate barrier tops
for top in (0.1, 0.0, -0.1):
    closed = A * T0**1.5 * fermi_half(-top / kt0)
    assert abs(flux(T0, top) / closed - 1) < 1e-6
deg_power = (np.log(flux(303, -0.1) / flux(297, -0.1))
             / np.log(303 / 297))
sommerfeld = np.pi**2 / 4 * (kt0 / 0.1)**2
assert abs(deg_power - sommerfeld) < 0.03

# Tilted anisotropic band: only the mass element along the line enters
m1, m2, angle = 0.2, 1.0, np.radians(30)
rot = np.array([[np.cos(angle), -np.sin(angle)],
                [np.sin(angle), np.cos(angle)]])
M = rot @ np.diag([m1, m2]) @ rot.T
W = np.linalg.inv(M)
J_tilt = flux(T0, phi, (W[0, 0], W[0, 1], W[1, 1]))
J_tilt_closed = richardson(M[1, 1]) * T0**1.5 * np.exp(-phi / kt0)
assert abs(J_tilt / J_tilt_closed - 1) < 1e-4

# Effective density of states and emission velocity
kmax = np.sqrt(80 * kt0 * mass / hb2)
k, wk = interval(-kmax, kmax)
gauss = np.exp(-hb2 * (k[:, None]**2 + k[None, :]**2) / (2 * mass * kt0))
Nc_def = g * (wk @ gauss @ wk) / (4 * np.pi**2)
Nc = g * mass * kt0 / (2 * np.pi * hb2)        # nm^-2


def emission_velocity(T):
    return np.sqrt(sc.k * T / (2 * np.pi * mass * sc.m_e)) * 1e9


vR = emission_velocity(T0)
assert abs(Nc_def / Nc - 1) < 1e-8
vR_def = J_sat_def * 1e-9 / (q * Nc_def * np.exp(-phi / kt0))
assert abs(vR_def / vR - 1) < 1e-4

# Barrier extraction with the right and with the bulk temperature power
fit_T = np.linspace(250, 350, 11)
beta = 1 / (kB * fit_T)
J_fit = np.array([flux(T, phi) for T in fit_T])
phi_32 = -np.polyfit(beta, np.log(J_fit / fit_T**1.5), 1)[0]
phi_2 = -np.polyfit(beta, np.log(J_fit / fit_T**2), 1)[0]
assert abs(phi_32 - phi) < 1e-4
assert abs(phi_2 - (phi - kt0 / 2)) < 5e-4


def transmission(E, edges, potential, left, right):
    """Quantum transmission through thin constant-potential cells."""
    h = hb2 / mass
    kl = np.sqrt(2 * (E - left) / h)
    kr = np.sqrt(2 * (E - right) / h)
    psi = np.ones_like(E, dtype=complex)
    dpsi = 1j * kr
    mids = 0.5 * (edges[1:] + edges[:-1])
    for d, u in zip(np.diff(edges)[::-1], potential(mids)[::-1]):
        p = np.sqrt(2 * (E - u + 1e-13) / h + 0j)
        c, s = np.cos(p * d), np.sin(p * d)
        psi, dpsi = c * psi - s / p * dpsi, p * s * psi + c * dpsi
    incident = 0.5 * (psi + dpsi / (1j * kl))
    return kr / (kl * np.abs(incident)**2)


# Solver test on a sech^2 barrier, whose transmission is known
height, b = 0.1, 2.0
E_test = np.array([0.04, 0.07, 0.10, 0.15])
T_num = transmission(E_test, np.linspace(-30, 30, 3001),
                     lambda x: height / np.cosh(x / b)**2, 0.0, 0.0)
kb = np.sqrt(2 * mass * E_test / hb2) * b
sh = np.sinh(np.pi * kb)**2
ch = np.cosh(np.pi / 2 * np.sqrt(8 * mass * height * b**2 / hb2 - 1))**2
assert np.max(np.abs(T_num - sh / (sh + ch))) < 1e-3

# Image-force barrier in a uniform field; energy zero at its top
image = q / (16 * np.pi * sc.epsilon_0 * eps_r) * 1e9   # eV nm
lowering = 2 * np.sqrt(image * field)
x_top = np.sqrt(image / field)


def barrier(x):
    return lowering - image / x - field * x


def crossing(depth, side):
    s = lowering + depth
    return (s + side * np.sqrt(s * s - 4 * image * field)) / (2 * field)


x_end = crossing(drop, +1)
E_low, w_low = interval(-drop, 0.0)
E_high, w_high = interval(0.0, 0.7)


def spectrum(depth, cells):
    edges = np.geomspace(crossing(depth, -1), x_end, cells + 1)
    E = np.concatenate([E_low, E_high])
    return transmission(E, edges, barrier, -depth, -drop)


def quantum_parts(trans, T):
    """Flux below and above the top, divided by the classical flux."""
    kt = kB * T
    n = len(E_low)
    below = np.sum(w_low * trans[:n] * np.exp(-E_low / kt)) / kt
    above = np.sum(w_high * trans[n:] * np.exp(-E_high / kt)) / kt
    return below, above


trans = spectrum(metal_depth, 3000)
below, above = quantum_parts(trans, T0)
kappa = below + above
kappa_coarse = sum(quantum_parts(spectrum(metal_depth, 1500), T0))
assert abs(kappa_coarse / kappa - 1) < 2e-3
kappa_shallow = sum(quantum_parts(spectrum(1.0, 3000), T0))


def diffusion_velocity(T, mob):
    kt = kB * T
    width = quad(lambda x: np.exp(barrier(x) / kt), x_top, x_end)[0]
    return mob * 1e14 * kt / width             # nm/s


# Scattering formula against direct integration of the density equation
vD = diffusion_velocity(T0, mobility)
scatter = 1 / (1 + vR / vD)
flow = vR * np.expm1(V / kt0) * scatter
D = mobility * 1e14 * kt0
sol = solve_ivp(
    lambda x, y: -(image / x**2 - field) / kt0 * y + flow / D,
    (x_top, x_end), [1 + flow / vR], rtol=1e-9, atol=1e-11)
V_back = kt0 * np.log(sol.y[0, -1]) - drop
assert abs(V_back - V) < 1e-6


def combined(T, mob_power):
    kap = sum(quantum_parts(trans, T))
    v_dif = diffusion_velocity(T, mobility * (T / T0)**mob_power)
    return kap / (1 + kap * emission_velocity(T) / v_dif)


def power_shift(mob_power):
    ratio = combined(350, mob_power) / combined(250, mob_power)
    return np.log(ratio) / np.log(350 / 250)


# Some other neglected effects
eta = (V - phi) / kt0
degeneracy = 1 - fermi_half(eta) / np.exp(eta)
spin_factor = (1 + np.exp(-spin_split / kt0)) / 2
modes = quad(lambda t: 2 * t * t * np.sqrt(1 + alpha * kt0 * t * t)
             * np.exp(-t * t), 0, 8)[0]
nonpar = modes / (np.sqrt(np.pi) / 2)
field_factor = np.exp(lowering * (np.sqrt(1.1) - 1) / kt0)
density = Nc * 1e14 * np.log1p(np.exp((V - phi + drop) / kt0))
sheet = 1 / (q * density * mobility)
series = J_fwd * length * 1e-9 * sheet


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("degeneracy g", g)
show("effective mass", mass, "m0")
show("barrier Phi", phi, "eV")
show("temperature", T0, "K")
show("forward contact voltage", V, "V")
show("thermal energy kT", kt0 * 1e3, "meV")
show("A", A, "A m^-1 K^-3/2", ".5g")
for T in (200, 300, 400):
    show(f"prefactor A T^1.5 at {T} K", A * T**1.5, "uA/um")
show("fitted prefactor power, 200-400 K", power, "", ".5f")
show("Boltzmann factor exp(-Phi/kT)", np.exp(-phi / kt0))
show("saturation current, formula", J_sat * 1e3, "nA/um", ".5g")
show("saturation current, k integral", J_sat_def * 1e3, "nA/um", ".5g")
show("bias factor exp(qV/kT)-1", np.expm1(V / kt0))
show("forward current, formula", J_fwd * 1e3, "nA/um", ".5g")
show("forward current, k integral", J_fwd_def * 1e3, "nA/um", ".5g")
show("effective density of states Nc", Nc * 1e14, "cm^-2")
show("emission velocity vR", vR * 1e-7, "cm/s")
show("F_1/2(0)", fermi_half(0.0))
show("power of J at Phi=-0.10 eV, 300 K", deg_power)
show("same, leading Sommerfeld term", sommerfeld)
print(f"tilted band: masses {m1}, {m2} m0, x axis turned 30 deg")
show("tilted band M_yy", M[1, 1], "m0")
show("tilted current, formula", J_tilt_closed * 1e3, "nA/um", ".5g")
show("tilted current, k integral", J_tilt * 1e3, "nA/um", ".5g")
show("barrier from T^1.5 plot, 250-350 K", phi_32 * 1e3, "meV", ".2f")
show("barrier from T^2 plot, 250-350 K", phi_2 * 1e3, "meV", ".2f")
show("contact field", field * 10, "MV/cm")
show("relative permittivity", eps_r)
show("barrier top above channel edge", drop, "eV")
show("image lowering (within Phi)", lowering * 1e3, "meV")
show("distance of top from metal", x_top, "nm")
show("end of barrier region", x_end, "nm")
show("ideal current factor, field up 10%", field_factor)
show("metal band depth below top", metal_depth, "eV")
show("quantum flux below top / classical", below)
show("quantum flux above top / classical", above)
show("transmission factor kappa", kappa)
show("kappa with metal depth 1 eV", kappa_shallow)
show("mobility", mobility, "cm2/Vs")
show("diffusion velocity vD", vD * 1e-7, "cm/s")
show("scattering factor alone", scatter)
show("combined factor", combined(T0, 0))
show("corrected forward current", J_fwd * combined(T0, 0) * 1e3, "nA/um")
show("power shift, constant mobility", power_shift(0))
show("power shift, mobility as 1/T", power_shift(-1))
show("degeneracy reduction at top", degeneracy)
show("spin splitting", spin_split * 1e3, "meV")
show("spin-splitting factor", spin_factor)
show("nonparabolicity alpha", alpha, "1/eV")
show("nonparabolicity factor", nonpar)
show("channel electron density", density, "cm^-2")
show("channel length", length, "nm")
show("channel series voltage", series * 1e3, "mV")
print("done: every assertion held")
```

Output:

```
degeneracy g: 4
effective mass: 0.5 m0
barrier Phi: 0.3 eV
temperature: 300 K
forward contact voltage: 0.05 V
thermal energy kT: 25.85 meV
A: 0.12668 A m^-1 K^-3/2
prefactor A T^1.5 at 200 K: 358.3 uA/um
prefactor A T^1.5 at 300 K: 658.2 uA/um
prefactor A T^1.5 at 400 K: 1013 uA/um
fitted prefactor power, 200-400 K: 1.49993
Boltzmann factor exp(-Phi/kT): 9.125e-06
saturation current, formula: 6.0063 nA/um
saturation current, k integral: 6.0063 nA/um
bias factor exp(qV/kT)-1: 5.918
forward current, formula: 35.544 nA/um
forward current, k integral: 35.543 nA/um
effective density of states Nc: 1.08e+13 cm^-2
emission velocity vR: 3.804e+06 cm/s
F_1/2(0): 0.7651
power of J at Phi=-0.10 eV, 300 K: 0.1674
same, leading Sommerfeld term: 0.1649
tilted band: masses 0.2, 1.0 m0, x axis turned 30 deg
tilted band M_yy: 0.8 m0
tilted current, formula: 7.5974 nA/um
tilted current, k integral: 7.5974 nA/um
barrier from T^1.5 plot, 250-350 K: 300.00 meV
barrier from T^2 plot, 250-350 K: 287.30 meV
contact field: 0.2 MV/cm
relative permittivity: 4
barrier top above channel edge: 0.15 eV
image lowering (within Phi): 84.85 meV
distance of top from metal: 2.121 nm
end of barrier region: 11.35 nm
ideal current factor, field up 10%: 1.174
metal band depth below top: 5 eV
quantum flux below top / classical: 0.09547
quantum flux above top / classical: 0.4978
transmission factor kappa: 0.5933
kappa with metal depth 1 eV: 0.7375
mobility: 100 cm2/Vs
diffusion velocity vD: 1.142e+07 cm/s
scattering factor alone: 0.75
combined factor: 0.4954
corrected forward current: 17.61 nA/um
power shift, constant mobility: -0.02513
power shift, mobility as 1/T: -0.1891
degeneracy reduction at top: 2.232e-05
spin splitting: 3 meV
spin-splitting factor: 0.9452
nonparabolicity alpha: 1 1/eV
nonparabolicity factor: 1.019
channel electron density: 2.233e+11 cm^-2
channel length: 200 nm
channel series voltage: 1.987 mV
done: every assertion held
```
